\section*{Interface-state kinetics at Si(100)/SiO$_2$: comments on the law $N_{\mathrm{it}}+\frac{BX}{2D}N_{\mathrm{it}}^2=Gt$}

\paragraph{``Interface states are generated and repassivated.''}
A P$_{\mathrm{b0}}$ centre is here an interfacial silicon atom with a dangling bond. Bonded to hydrogen it is passivated. A hot carrier releases the hydrogen and leaves the centre open; a returning hydrogen atom closes it again. The areal density $N_{\mathrm{it}}$, written $N$ below, counts centres opened since the start of stress. One open centre counts once, whatever number of charge transitions it has. Unless stated otherwise, no centre is open at $t=0$, so $N(0)=0$.

The transistor is held at the gate voltage that gives the peak substrate current $I_{\mathrm{sub}}$ at its fixed drain voltage. The model takes the release rate per area, $G$, as constant in time and uniform over the damaged area. The balance is
\begin{equation}
\frac{dN}{dt}=G-B\,N\,n_0 ,\qquad n_0=n_{\mathrm H}(0).
\label{balance}
\end{equation}
Here $n_{\mathrm H}(x)$ is the volume density of mobile atomic hydrogen at distance $x$ from the interface. With $N$ in cm$^{-2}$ and $n_0$ in cm$^{-3}$, the coefficient $B$ has the unit cm$^3$\,s$^{-1}$ and $G$ the unit cm$^{-2}$\,s$^{-1}$.

\paragraph{``Hydrogen is removed at the rate $Dn_0/X$.''}
This expression needs a sink and a steady profile. Let hydrogen diffuse with constant coefficient $D$ and vanish at a sink at $x=X$, so that $n_{\mathrm H}(X)=0$. In a steady profile without sources between interface and sink, the flux is the same at every $x$. By Fick's law the density is then linear:
\begin{equation}
n_{\mathrm H}(x)=n_0\left(1-\frac{x}{X}\right),\qquad
J=-D\frac{dn_{\mathrm H}}{dx}=\frac{Dn_0}{X}.
\label{profile}
\end{equation}
The flux $J$ is positive away from the interface.

\paragraph{``This flux equals $dN/dt$.''}
The flux equals the net rate, not the release rate $G$. Each release sends one atom into the layer and opens one centre; each repassivation takes one atom back and closes one centre. The net number of atoms sent into the layer therefore equals the number of open centres. If the layer stores no hydrogen, all these atoms have reached the sink, and
\begin{equation}
\frac{dN}{dt}=\frac{Dn_0}{X}.
\label{removal}
\end{equation}

\subsection*{First derivation: eliminate the hydrogen and integrate}

\paragraph{``Combining the equations.''}
Equation~\eqref{removal} gives $n_0=(X/D)\,dN/dt$. Inserted in \eqref{balance}, it makes the net rate appear on both sides:
\begin{equation}
\frac{dN}{dt}=G-\frac{BX}{D}N\frac{dN}{dt}
\quad\Longrightarrow\quad
\left(1+\beta N\right)\frac{dN}{dt}=G,\qquad \beta=\frac{BX}{D}.
\label{separated}
\end{equation}
The constant $\beta$ is an area. The variables are now separated, and integration from $N(0)=0$ gives
\begin{equation}
\int_0^N(1+\beta N')\,dN'=N+\frac{BX}{2D}N^2=Gt .
\label{law}
\end{equation}
The factor $1/2$ comes from integrating a repassivation burden that grows linearly from zero to its present value.

\paragraph{``Solving for $N$.''}
Two scales remove the parameters:
\begin{equation}
N_c=\frac{2D}{BX},\qquad t_c=\frac{N_c}{G},\qquad y=\frac{N}{N_c},
\qquad y+y^2=\frac{t}{t_c}.
\label{scaled}
\end{equation}
The quadratic has one negative and one positive root for $t>0$. A density cannot be negative, so
\begin{equation}
N(t)=\frac{N_c}{2}\left(\sqrt{1+\frac{4t}{t_c}}-1\right).
\label{solution}
\end{equation}
For $t\ll t_c$ the square root expands to $1+2t/t_c$, which gives $N\simeq Gt$. For $t\gg t_c$ it gives $N\simeq\sqrt{N_cGt}$.

\paragraph{``The exponent falls from 1 to 1/2.''}
The exponent is the local slope in a plot of $\ln N$ against $\ln t$. Differentiating the logarithm of $t/t_c=y(1+y)$ gives
\begin{equation}
\gamma=\frac{d\ln N}{d\ln t}=\frac{1+y}{1+2y}
=\frac12\left(1+\frac{1}{\sqrt{1+4t/t_c}}\right).
\label{gamma}
\end{equation}
The second form follows from $1+2y=\sqrt{1+4t/t_c}$. As $y$ grows from zero to infinity, $\gamma$ decreases steadily, since $d\gamma/dy=-1/(1+2y)^2$. It tends to 1 at small $y$ and to $1/2$ at large $y$.

\subsection*{Second derivation: follow single hydrogen atoms}

\paragraph{``A released atom either returns or escapes.''}
This route starts from the probability of escape. It uses neither a concentration profile nor the rate equation for $N$. Divide the distance $X$ into $L$ cells of width $a$, so $La=X$, numbered $j=0,\dots,L-1$. The sink is site $L$. An atom hops to each available neighbouring site at the rate $D/a^2$. From cell 0 it cannot hop into the silicon, but it can be captured by an open centre.

Let $\nu$ be the areal density of open centres during the flight. One atom in cell 0 under an area $A$ represents a density $1/(Aa)$. There are $\nu A$ open centres, each capturing at $B$ times this density. The capture rate is therefore $B\nu/a$.

Let $p_j$ be the probability that an atom in cell $j$ reaches the sink before capture. Conditioning on its next move from cell 0 gives
\begin{equation}
\left(\frac{B\nu}{a}+\frac{D}{a^2}\right)p_0=\frac{D}{a^2}\,p_1
\quad\Longrightarrow\quad
p_1-p_0=\frac{B\nu a}{D}\,p_0 .
\label{firststep}
\end{equation}
In every other cell $2p_j=p_{j-1}+p_{j+1}$, so successive differences are equal. With $p_L=1$, adding $L$ equal differences to $p_0$ yields
\begin{equation}
1=p_0\left(1+\frac{LB\nu a}{D}\right)
\quad\Longrightarrow\quad
p_0=\frac{1}{1+\beta\nu}.
\label{escape}
\end{equation}
The cell width has cancelled, so no limit of small cells is needed.

\paragraph{``How long does the next lasting centre take?''}
Consider an area $A$ in which $k$ centres are open and no atom is in flight. Releases form a Poisson process of rate $GA$. A release first opens centre number $k+1$, so the atom moves above $\nu=(k+1)/A$ open centres per area. If it is captured, the count returns to $k$. If it escapes, the count remains $k+1$.

Let flights take no time. This is the limit $B,D\to\infty$ at fixed $B/D$: all hopping and capture rates grow together, while $\beta$ and the escape probability stay fixed. Keeping each Poisson event independently with probability $p_0$ leaves a Poisson process of rate $GAp_0$. The waiting time $\tau_k$ for a lasting centre is thus exponential, with mean
\begin{equation}
\langle\tau_k\rangle=\frac{1}{GA}\left[1+\frac{\beta(k+1)}{A}\right].
\label{waiting}
\end{equation}
The bracket is the mean number of releases needed for one escape.

\paragraph{``Adding the waiting times.''}
The time $T_K$ at which $K$ centres remain open is the sum of the first $K$ waiting times. Since the integers from 1 to $K$ add to $K(K+1)/2$, its mean is
\begin{equation}
\langle T_K\rangle=\frac{1}{GA}\left[K+\frac{\beta K(K+1)}{2A}\right]
=\frac1G\left[N+\frac{\beta N^2}{2}+\frac{\beta N}{2A}\right],
\quad N=\frac KA .
\label{sumtime}
\end{equation}
As $A$ grows at fixed $N$, the last term vanishes and the bracket becomes the left side of \eqref{law}.

\paragraph{``But a mean time is not yet a law.''}
The scatter must also vanish. The variance of an exponential time is the square of its mean, and variances of independent waiting times add:
\begin{equation}
\mathrm{Var}(T_K)=\frac{1}{(GA)^2}\sum_{k=0}^{K-1}
\left[1+\frac{\beta(k+1)}{A}\right]^2 .
\label{variance}
\end{equation}
Write $c=1+\beta K/A$ for the largest bracket. The variance is at most $Kc^2/(GA)^2$. The mean in \eqref{sumtime} is at least $Kc/(2GA)$. Hence
\begin{equation}
\frac{\mathrm{Var}(T_K)}{\langle T_K\rangle^2}\le\frac4K .
\label{scatter}
\end{equation}
For $A\to\infty$ at fixed $N>0$, the count $K=NA$ grows without bound. By Chebyshev's inequality $T_K/\langle T_K\rangle$ tends to 1 in probability. The time to reach density $N$ is then $t=(N+\beta N^2/2)/G$, which is \eqref{law} again. Because this time increases with $N$, it defines one density at each time.

\subsection*{Comments on reading the law}

\paragraph{``Crossover at $N=2D/(BX)$.''}
At $N=N_c$ the linear and quadratic terms of \eqref{law} are equal. The exponent there is $2/3$, not yet $1/2$, and the time is $2t_c$. The midpoint exponent $3/4$ belongs to $N=N_c/2=D/(BX)$ and $t=3t_c/4$. The two limiting lines $N=Gt$ and $N=\sqrt{N_cGt}$ meet at $t=t_c$ and ordinate $N_c$. The curve itself passes below that meeting point, at $N/N_c=(\sqrt5-1)/2=$ 0.618, with exponent 0.724. These are three different marks on one smooth transition.

Its width follows by solving \eqref{gamma} for the density, $y=(1-\gamma)/(2\gamma-1)$. The exponent is $9/10$ at $y=1/8$ and $3/5$ at $y=2$. Between them time increases by a factor of 42.7, or 1.63 decades.

\paragraph{``Transport limited.''}
From \eqref{separated}, the net rate is $G/(1+2y)$. The ratio of the repassivation rate to the release rate at that moment is therefore
\begin{equation}
\frac{BNn_0}{G}=\frac{2y}{1+2y}.
\label{fraction}
\end{equation}
At $N=N_c$ this ratio is $2/3$. At large $y$ release and return nearly balance, and $n_0$ tends to $G/(BN)$. Removal then gives $dN/dt\simeq DG/(BXN)$, whose integral is proportional to $t^{1/2}$. The length $X$ stays fixed throughout: the square root arises because the hydrogen density that drives removal falls as $1/N$.

\paragraph{``A numerical example.''}
Take a model interface with assumed $G=$ 10⁷ cm$^{-2}$\,s$^{-1}$, $B=$ 10⁻¹⁵ cm$^3$\,s$^{-1}$, $D=$ 10⁻⁸ cm$^2$\,s$^{-1}$ and $X=$ 1000 nm. The scales are $N_c=$ 2.00 × 10¹¹ cm$^{-2}$ and $t_c=$ 2.00 × 10⁴ s. Equations \eqref{solution} and \eqref{gamma} give the following values.

\begin{center}
\begin{tabular}{lll}
$t$ (s) & $N$ (cm$^{-2}$) & $\gamma$\\ \hline
10³ & 9.54 × 10⁹ & 0.956\\
10⁴ & 7.32 × 10¹⁰ & 0.789\\
10⁵ & 3.58 × 10¹¹ & 0.609
\end{tabular}
\end{center}

A straight line through the first and last points has slope 0.787. This slope is the average of $\gamma$ over $\ln t$ between the two times, so it must lie between the two end values. It is not a separate rate constant.

\paragraph{``Lifetime under stronger stress.''}
Let failure mean a fixed density $N_f$. Equation~\eqref{law} gives
\begin{equation}
t_f=\frac{1}{G}\left(N_f+\frac{N_f^2}{N_c}\right).
\label{lifetime}
\end{equation}
If $B$, $D$ and $X$ do not change with bias, doubling $G$ halves $t_f$ in both regimes. At fixed time in the transport-limited regime, however, doubling $G$ multiplies $N$ by $\sqrt2$. The statements agree because $N$ depends on $G$ and $t$ through their product.

\paragraph{``What if some centres were open beforehand?''}
Let $N_i$ centres per area be open before stress, and keep $N$ for the increase. Returning hydrogen now finds $N_i+N$ centres, so $\beta N$ in \eqref{separated} becomes $\beta(N_i+N)$. Integration gives
\begin{equation}
(1+\beta N_i)N+\frac{\beta}{2}N^2=Gt .
\label{initial}
\end{equation}
The initial exponent remains 1, but the initial slope is $G/(1+\beta N_i)$. The two terms become equal at $N=N_c+2N_i$. For an assumed $N_i=$ 10¹⁰ cm$^{-2}$ the slope is divided by 1.10.

\paragraph{``Does the layer really store no hydrogen?''}
The linear profile contains $S=n_0X/2$ atoms per area. With \eqref{removal} and the definition of $\gamma$,
\begin{equation}
\frac SN=\frac{X^2}{2D}\,\frac{1}{N}\frac{dN}{dt}
=\gamma\,\frac{X^2}{2Dt}\le\frac{X^2}{2Dt}.
\label{storage}
\end{equation}
Neglect of storage is thus self-consistent for $t\gg X^2/(2D)$. In the example the bound is 5.00 × 10⁻⁴ at the first tabulated time.

The same neglect decides what happens after stress. With $G=0$, \eqref{balance} makes $dN/dt$ zero or negative, while \eqref{removal} makes it zero or positive. Both can hold if and only if it is zero: the model contains no recovery after the bias is removed.

\paragraph{``Is $G$ constant while centres are used up?''}
Suppose that $N_0$ passivated centres per area are present at first and that release is proportional to those left. Then $G$ is replaced by $G(1-N/N_0)$. During growth to $N<N_0$, the factor $1/(1-N'/N_0)$ in the time integral lies between 1 and its final value. The time is therefore longer than \eqref{law} gives, by a factor of at most $1/(1-N/N_0)$. With an assumed $N_0=$ 10¹³ cm$^{-2}$, this upper bound is 1.02 at $N=N_c$.

\paragraph{``A small transistor has few centres.''}
For an assumed damaged area of 10⁵ nm$^2$, the example reaches $N_c$ with $K=$ 200 open centres. The extra term in \eqref{sumtime} is 0.00500 of the linear term. The standard deviation of the time to reach $N_c$, from \eqref{variance}, is 0.0736 of its mean. Nominally identical devices in this model therefore differ through counting statistics alone.

\subsection*{What each route assumes}

\paragraph{Common premises.}
Both routes take $G$, $B$, $D$ and $X$ as constant, with $N(0)=0$. Hydrogen moves as independent atoms, does not react within the layer, and disappears on reaching the sink. Motion matters along one direction. Capture depends on the mean areal density of open centres, so an atom has no special preference for the centre it left.

\paragraph{First route.}
The rate-equation route treats $N$ as a continuous, differentiable density and replaces the number of captures by its mean rate. It assumes a steady linear hydrogen profile at each instant and neglects the stored amount $S$. It gives the density directly, without information about scatter.

\paragraph{Second route.}
The single-atom route assumes Poisson releases, independent hops and instantaneous flights. It needs no density profile and keeps the centres discrete. The law \eqref{law} follows when the area contains many open centres; at finite area the same route supplies the correction in \eqref{sumtime} and the variance in \eqref{variance}.